\section*{The thin-film Gaussian solution}

A thin layer of solute spreads into a crystal by diffusion along $x$, the normal to the layer. The number of solute atoms per volume is $c(x,t)$, and the number per area is $M$. The diffusivity $D$ is constant in space and time, and no solute is created or lost. Fick's laws then read
\begin{equation}
J=-D\,\frac{\partial c}{\partial x},\qquad
\frac{\partial c}{\partial t}=D\,\frac{\partial^2 c}{\partial x^2},
\label{eq:fick}
\end{equation}
where the flux $J$ is positive towards increasing $x$. Two geometries occur. In the \emph{sandwich} the layer lies between two half-crystals and solute spreads to both sides. In the \emph{surface film} it lies on an impermeable surface and solute spreads into $x>0$. In both, $M$ denotes the whole amount per area.

\subsection*{Problem 1: The sandwich}

At $t=0$ the amount $M$ is concentrated in the plane $x=0$ of an unbounded crystal. Find $c(x,t)$ for $t>0$.

\paragraph{Solution.}
Equation \eqref{eq:fick} is linear, so $c$ is proportional to $M$. The ratio $c/M$ is an inverse length, and $D$ and $t$ combine to the length $\sqrt{Dt}$. Hence
\begin{equation}
c=\frac{M}{\sqrt{Dt}}\,f(\eta),\qquad \eta=\frac{x}{\sqrt{Dt}} .
\end{equation}
Since $\partial\eta/\partial t=-\eta/(2t)$, the two sides of the diffusion equation become
\begin{equation}
\frac{\partial c}{\partial t}=-\frac{M}{2t\sqrt{Dt}}\,(\eta f)',\qquad
D\frac{\partial^2 c}{\partial x^2}=\frac{M}{t\sqrt{Dt}}\,f'' ,
\end{equation}
where primes denote derivatives with respect to $\eta$. Equating them gives
\begin{equation}
f''+\tfrac12(\eta f)'=0
\quad\Longrightarrow\quad
f'+\tfrac12\eta f=K .
\end{equation}
The source and the equation are unchanged under $x\to-x$, so $f$ is even. A smooth even function has $f'(0)=0$, which makes $K=0$. The remaining first-order equation has the solution $f=A\,e^{-\eta^2/4}$. Conservation of solute requires $\int_{-\infty}^{\infty}f\,d\eta=2\sqrt{\pi}\,A=1$, and therefore
\begin{equation}
c(x,t)=\frac{M}{2\sqrt{\pi Dt}}\,
\exp\!\left(-\frac{x^2}{4Dt}\right)
\qquad\text{(sandwich)}.
\label{eq:sandwich}
\end{equation}
The amount beyond a distance $a>0$ on either side is, in total, $M\,\mathrm{erfc}[a/(2\sqrt{Dt})]$. It tends to zero as $t\to0$ for every $a>0$, so the solution starts from a layer in the plane $x=0$.

\subsection*{Problem 2: The impermeable surface}

(a) Find the profile when the amount $M$ starts on an impermeable surface at $x=0$ and the crystal fills $x>0$. (b) Find the profile when the layer starts at depth $d>0$ below that surface. Show how (b) connects the two geometries.

\paragraph{Solution.}
(a) Differentiating \eqref{eq:sandwich} gives the flux
\begin{equation}
J=\frac{x}{2t}\,c ,
\end{equation}
which vanishes at $x=0$. The right half of the sandwich profile thus already satisfies the condition of an impermeable surface. By symmetry it contains $M/2$. The surface film holds $M$ in the same half-space, so the profile must be doubled:
\begin{equation}
c(x,t)=\frac{M}{\sqrt{\pi Dt}}\,
\exp\!\left(-\frac{x^2}{4Dt}\right),\quad x\ge0
\qquad\text{(surface film)}.
\label{eq:film}
\end{equation}

(b) Let $x$ be the depth below the surface. Add to the layer at $x=d$ a mirror layer of equal amount at $x=-d$:
\begin{equation}
c(x,t)=\frac{M}{2\sqrt{\pi Dt}}
\left[e^{-(x-d)^2/4Dt}+e^{-(x+d)^2/4Dt}\right],\quad x\ge0 .
\label{eq:buried}
\end{equation}
The sum is even in $x$, so its gradient and its flux vanish at $x=0$. The mirror layer lies outside the crystal and leaves the initial state inside unchanged. What the real layer would lose across $x=0$ is what the mirror layer supplies, so the crystal retains $M$.

The ratio of the mirror term to the direct term follows from $(x+d)^2-(x-d)^2=4xd$:
\begin{equation}
r(x)=\exp\!\left(-\frac{xd}{Dt}\right).
\label{eq:ratio}
\end{equation}
For $d\to0$ at fixed $x$ and $t$ the ratio tends to one, and \eqref{eq:buried} becomes the surface film \eqref{eq:film}. At a fixed offset $z=x-d$, letting $d\to\infty$ sends the ratio to zero and leaves the sandwich profile in $z$. The factor of two between the geometries is therefore the contribution of the reflected solute.

\subsection*{Problem 3: The mean-square depth}

Calculate $\langle x^2\rangle$ for both geometries, with $x$ measured from the initial layer. Then find how $\langle x^2\rangle$ grows for an arbitrary initial profile of finite mean square.

\paragraph{Solution.}
For the surface film,
\begin{equation}
\langle x^2\rangle=\frac1M\int_0^\infty x^2c\,dx
=\frac{1}{\sqrt{\pi Dt}}\int_0^\infty x^2e^{-x^2/4Dt}\,dx=2Dt .
\label{eq:msd}
\end{equation}
In the sandwich the prefactor is halved and the range of integration is doubled, so $\langle x^2\rangle=2Dt$ again. The first moment distinguishes the geometries: it is zero by symmetry in the sandwich and
\begin{equation}
\langle x\rangle=2\sqrt{\frac{Dt}{\pi}}
\end{equation}
for the surface film.

For an arbitrary initial profile in $x>0$ with an impermeable surface at $x=0$, insert the diffusion equation and integrate by parts twice:
\begin{equation}
\frac{d}{dt}\int_0^\infty x^2c\,dx
=D\left[x^2\frac{\partial c}{\partial x}-2xc\right]_0^\infty
+2D\int_0^\infty c\,dx=2DM .
\end{equation}
The bracket vanishes at $x=0$ through its factors of $x$, and at infinity for profiles that decay fast enough. The same steps hold on the whole line. Thus
\begin{equation}
\langle x^2\rangle_t=\langle x^2\rangle_0+2Dt .
\label{eq:general}
\end{equation}
For the buried layer \eqref{eq:buried}, with $x$ measured from the surface, this gives $\langle x^2\rangle=d^2+2Dt$.

\subsection*{Problem 4: The logarithmic plot}

Concentrations $c_i$ are read at distances $x_i$ from the initial layer after a time $t$. Show how to obtain $D$ and $M$ from them. What does an unknown common calibration factor in the $c_i$ change?

\paragraph{Solution.}
Choose a reference concentration $c^*$ to make the argument of the logarithm dimensionless. Both \eqref{eq:sandwich} and \eqref{eq:film} have the form
\begin{equation}
\ln\frac{c}{c^*}=B+S\,x^2,\qquad S=-\frac{1}{4Dt}.
\label{eq:log}
\end{equation}
A plot against $x^2$ is a straight line, and its slope is the same in both geometries. With $u_i=x_i^2$, $y_i=\ln(c_i/c^*)$ and bars for averages over the readings, the unweighted least-squares line has
\begin{equation}
S=\frac{\sum_i(u_i-\bar u)(y_i-\bar y)}{\sum_i(u_i-\bar u)^2},
\qquad B=\bar y-S\bar u .
\label{eq:lsq}
\end{equation}
The slope gives $Dt=-1/(4S)$. The intercept then gives the amount,
\begin{equation}
M=g\,\sqrt{\pi Dt}\;c^*e^{B},\qquad
g=\begin{cases}2&\text{sandwich}\\1&\text{surface film.}\end{cases}
\label{eq:dose}
\end{equation}
A common factor $k$ in all $c_i$ adds $\ln k$ to every $y_i$ and to $\bar y$. It cancels in $S$, so $D$ is unchanged, whereas $M$ is multiplied by $k$. A common factor $k$ in the distances divides $S$ by $k^2$ and multiplies the deduced $D$ by $k^2$.

\subsection*{Problem 5: A layer of finite thickness}

In an unbounded crystal the amount $M$ initially fills $|z|<w/2$ uniformly. Find the profile, and find to order $w^2$ how the thickness changes the slope and the intercept of the logarithmic plot.

\paragraph{Solution.}
Divide the layer into sheets of thickness $dz'$, each holding $(M/w)\,dz'$ per area. By linearity their sandwich profiles add:
\begin{align}
c_w(z,t)&=\frac{M}{w}\int_{-w/2}^{w/2}
\frac{e^{-(z-z')^2/4Dt}}{2\sqrt{\pi Dt}}\,dz'\nonumber\\
&=\frac{M}{2w}\left[
\mathrm{erf}\frac{z+w/2}{2\sqrt{Dt}}
-\mathrm{erf}\frac{z-w/2}{2\sqrt{Dt}}\right].
\label{eq:slab}
\end{align}
Expand the integrand in $z'$ at fixed $z$ and $t$. The linear term averages to zero, and the average of $z'^2/2$ is $w^2/24$. With $c$ the sandwich profile \eqref{eq:sandwich} in $z$,
\begin{equation}
c_w=c+\frac{w^2}{24}\frac{\partial^2c}{\partial z^2}+O(w^4)
=c\left[1+\frac{w^2}{24}\left(\frac{z^2}{4D^2t^2}-\frac{1}{2Dt}\right)\right]+O(w^4).
\end{equation}
To this order the thickness lowers the profile where $z^2<2Dt$ and raises it where $z^2>2Dt$. Taking the logarithm gives
\begin{equation}
\ln\frac{c_w}{c^*}=\ln\frac{M}{2c^*\sqrt{\pi Dt}}-\frac{w^2}{48Dt}
-\frac{z^2}{4Dt}\left(1-\frac{w^2}{24Dt}\right)+O(w^4).
\end{equation}
The plot is still straight to order $w^2$, but its slope yields an apparent value
\begin{equation}
(Dt)_{\rm a}\equiv-\frac{1}{4S}=Dt+\frac{w^2}{24}+O(w^4).
\label{eq:apparent}
\end{equation}
This agrees with \eqref{eq:general}: the initial mean square of the layer is $w^2/12$, so $\langle z^2\rangle=w^2/12+2Dt$, which is $2(Dt)_{\rm a}$ to order $w^2$.

The intercept is lowered by $w^2/(48Dt)$, while $\sqrt{(Dt)_{\rm a}}$ exceeds $\sqrt{Dt}$ by the factor $1+w^2/(48Dt)$. These changes cancel in \eqref{eq:dose} to order $w^2$. The amount is therefore obtained by inserting $(Dt)_{\rm a}$ without correction.

\subsection*{Problem 6: A Ge marker layer in Si}

A Ge marker of thickness 2 nm, holding 1 Ge atom per nm$^2$, is centred 30 nm below the surface of a Si crystal. The crystal is annealed at constant temperature for 3600 s. Treat $D$ as constant and the surface as impermeable to Ge. The following readings are made up for this exercise; $z$ is the offset from the marker centre, on the side away from the surface.

\begin{center}
\begin{tabular}{ccc}
\hline
$z$ (nm) & reading $c$ (nm$^{-3}$) & fitted $c$ (nm$^{-3}$)\\
\hline
0 & 0.0465 & 0.0470\\
5 & 0.0401 & 0.0396\\
10 & 0.0233 & 0.0236\\
15 & 0.0101 & 0.00994\\
20 & 0.00295 & 0.00297\\
\hline
\end{tabular}
\end{center}

The last column belongs to the solution of part (a). (a) Find $D$. (b) Check the amount of Ge. (c) Find the root-mean-square spread. (d) For how long may the anneal last in total before reflection at the surface raises the concentration at the marker centre by a fraction 0.01 of its sandwich value?

\paragraph{Solution.}
(a) The marker is buried, so the sandwich form applies if the mirror term is small; this is checked below. With $c^*=1$ nm$^{-3}$, the least-squares formulas \eqref{eq:lsq} give $S=-0.00690$ nm$^{-2}$ and $B=-3.06$. These values produce the fitted column of the table. The apparent product is
\begin{equation}
(Dt)_{\rm a}=-\frac{1}{4S}=36.21\ \text{nm}^2 .
\end{equation}
The thickness correction $w^2/24$ from \eqref{eq:apparent} is 0.167 nm$^2$. Subtracting it leaves $Dt=36.04$ nm$^2$, and division by the anneal time gives
\begin{equation}
D=0.0100\ \text{nm}^2\,\text{s}^{-1}.
\end{equation}
This diffusivity belongs to the made-up readings.

By \eqref{eq:ratio} the mirror term decreases with depth. Among the readings its relative size is therefore largest at $z=0$, where $x=d$ and $r=\exp(-d^2/Dt)$. With the fitted $Dt$ this is smaller than the fraction 0.01 named in part (d), by more than a factor of a thousand. The use of the sandwich form is thus consistent.

(b) Equation \eqref{eq:dose} with $g=2$ and $(Dt)_{\rm a}$ gives $M=1.00$ nm$^{-2}$, which agrees with the deposited amount to within one percent. The surface-film value $g=1$ would give 0.501 nm$^{-2}$. The intercept thus reveals a wrong choice of geometry, which the slope cannot do.

(c) The spread about the marker centre, including the initial thickness, is
\begin{equation}
\sqrt{\langle z^2\rangle}=\sqrt{2Dt+\frac{w^2}{12}}=8.51\ \text{nm}.
\end{equation}
The fitted concentration at the centre is 0.0470 nm$^{-3}$, compared with the initial value $M/w=0.500$ nm$^{-3}$.

(d) Treat the marker as a thin layer. At its centre the mirror term has the relative size $r(d)=\exp(-d^2/Dt)$. Setting this equal to the allowed fraction $\varepsilon$ gives
\begin{equation}
t_\varepsilon=\frac{d^2}{D\ln(1/\varepsilon)} .
\end{equation}
For $\varepsilon=0.01$ this is 5.42 times the anneal time stated above. Up to $t_\varepsilon$ the centre concentration follows the sandwich law $M/(2\sqrt{\pi Dt})$ to within the fraction $\varepsilon$. At the surface itself, $x=0$, the ratio \eqref{eq:ratio} equals one at every $t>0$, so the concentration there is twice the sandwich value.